# Electrode area of a 10 fF capacitor from its equivalent oxide thickness

## Question

I am stuck on what looks like a one-line exercise: "Find the electrode area required for a 10 fF storage capacitor with 0.5 nm equivalent oxide thickness, ignoring fringing and electrode capacitance."

I know $C=\varepsilon_0\kappa A/t$, but no permittivity is given. Since the exercise is about high-permittivity memory capacitors, I assumed a film with $\kappa=40$, put $t=0.5$ nm, and got $A\approx0.0141\ \mu\text{m}^2$. I have three doubts.

1. Am I allowed to choose $\kappa$ myself? The answer depends on it.
2. Is $A$ the area of one electrode or of both together?
3. My area is already larger than a memory cell of, say, 60 nm by 60 nm. How can such a capacitor fit?

## Answer

The trouble is in the pairing of your two numbers. The 0.5 nm is not the thickness of your $\kappa=40$ film. It is the thickness of a silicon dioxide layer that would do the same job, so it has to be used with the permittivity of silicon dioxide. To see why, start from the field in the film.

### Capacitance of a flat film

Take two flat, parallel electrodes with charges $+Q$ and $-Q$ on their facing surfaces. Let $A$ be the facing area of one electrode. This settles your second doubt: both electrodes bound the same region of dielectric, and their areas are not added.

Ignoring fringing means that the field is taken as perpendicular to the plates and uniform over $A$. Let $z$ run from the positive electrode to the negative one. Apply Gauss's law to a flat box with one face inside the positive electrode, where the field is zero, and the other face in the dielectric. The displacement is then

$$D=\frac{Q}{A}.$$

There is no free charge inside the dielectric, so $D$ has this value at every depth, even if the dielectric consists of several layers. In layer $i$, with thickness $t_i$ and relative permittivity $\kappa_i$, the field is $E_i=D/(\varepsilon_0\kappa_i)$. The voltage is the potential of the positive electrode minus that of the negative one:

$$V=\int E\,dz=\sum_i E_i t_i=\frac{Q}{\varepsilon_0A}\sum_i\frac{t_i}{\kappa_i}.$$

Dividing $Q$ by $V$ gives

$$C=\frac{Q}{V}=\frac{\varepsilon_0A}{\sum_i t_i/\kappa_i}.$$

For a single film this is the formula you quoted. The thickness and the permittivity enter only through the ratio $t/\kappa$, so a thick film of high permittivity can have the same capacitance per area as a thin film of low permittivity.

### What the equivalent oxide thickness contains

The equivalent oxide thickness $t_\text{EOT}$ is defined as the thickness of a SiO$_2$ layer with the same capacitance per area in flat geometry. The reference permittivity is by convention $\kappa_\text{ox}=3.9$. The definition therefore reads

$$\frac{\varepsilon_0\kappa_\text{ox}}{t_\text{EOT}}=\frac{\varepsilon_0}{\sum_i t_i/\kappa_i}.$$

Cancel $\varepsilon_0$ and take the reciprocal of both sides, then multiply by $\kappa_\text{ox}$:

$$t_\text{EOT}=\kappa_\text{ox}\sum_i\frac{t_i}{\kappa_i}.$$

For one film of thickness $t$ and permittivity $\kappa$,

$$t_\text{EOT}=\frac{\kappa_\text{ox}}{\kappa}\,t,\qquad t=\frac{\kappa}{\kappa_\text{ox}}\,t_\text{EOT}.$$

With $\kappa=40$, the physical film is $t=(40/3.9)\times0.5\ \text{nm}=5.13$ nm thick. The high permittivity has already been used to turn these 5.13 nm into an equivalent 0.5 nm.

### The required area

By the definition, $C=\varepsilon_0\kappa_\text{ox}A/t_\text{EOT}$. Multiplying by $t_\text{EOT}$ and dividing by $\varepsilon_0\kappa_\text{ox}$,

$$\boxed{A=\frac{C\,t_\text{EOT}}{\varepsilon_0\kappa_\text{ox}}}$$

The units are F·m divided by F/m, which is m². The film's own $\kappa$ is absent, so you neither need to choose it nor have the freedom to change the answer with it.

The denominator is $\varepsilon_0\kappa_\text{ox}=8.854\times10^{-12}\times3.9=3.453\times10^{-11}$ F/m. Hence

$$A=\frac{(10\times10^{-15}\ \text{F})(0.5\times10^{-9}\ \text{m})}{3.453\times10^{-11}\ \text{F/m}}=1.448\times10^{-13}\ \text{m}^2\approx0.145\ \mu\text{m}^2.$$

A flat square of this area has a side of about 380 nm. The area is proportional to both $C$ and $t_\text{EOT}$: an increase of $t_\text{EOT}$ by 0.1 nm, from 0.5 to 0.6 nm, raises the required area by 20%.

### What your area would have given

You used $A_\text{wrong}=C\,t_\text{EOT}/(\varepsilon_0\kappa)$, which counts the high permittivity twice: once inside $t_\text{EOT}$ and once in the denominator. Suppose the capacitor were built with this area and the real 5.13 nm film. Its capacitance would be

$$C_\text{wrong}=\frac{\varepsilon_0\kappa A_\text{wrong}}{t}=C\,\frac{t_\text{EOT}}{t}=C\,\frac{\kappa_\text{ox}}{\kappa}=10\ \text{fF}\times\frac{3.9}{40}=0.975\ \text{fF}.$$

The area is too small by a factor $40/3.9=10.26$, and the capacitance falls short by the same factor.

You may use $\kappa=40$ if you pair it with the physical thickness. Then

$$A=\frac{Ct}{\varepsilon_0\kappa}=\frac{C}{\varepsilon_0\kappa}\,\frac{\kappa\,t_\text{EOT}}{\kappa_\text{ox}}=\frac{C\,t_\text{EOT}}{\varepsilon_0\kappa_\text{ox}},$$

which is the boxed result again.

### A layered film with the same equivalent thickness

Suppose that 0.10 nm of SiO$_2$ lies in series with a $\kappa=40$ film of 4.103 nm. The sum gives

$$t_\text{EOT}=0.10\ \text{nm}+\frac{3.9}{40}\times4.103\ \text{nm}=0.50\ \text{nm}.$$

The required area is the same as before, although the total physical thickness is now about 4.2 nm instead of 5.13 nm. A layer of 0.10 nm is thinner than an atomic layer, so this is a continuum illustration of the series rule and not a picture of a real interface.

The same formula shows a limit. If the SiO$_2$ layer has thickness $t_\text{int}$ and the other film has thickness $t_\text{h}$ and permittivity $\kappa$, then

$$t_\text{EOT}=t_\text{int}+\frac{\kappa_\text{ox}}{\kappa}\,t_\text{h}.$$

As $\kappa$ grows at fixed $t_\text{h}$, the second term tends to zero but the first remains. In this model a better high-permittivity film cannot bring $t_\text{EOT}$ below $t_\text{int}$.

As a check on these flat cases, the potential was also computed on a grid, and the capacitance was taken from the field energy $U$ as $C=2U/V^2$. At the area found above, both the single and the layered film give 10 fF; your smaller area gives 0.975 fF. The values are in the numerical output.

### How it fits into the cell

Your third doubt becomes more pressing with the correct area. A cell of 60 nm by 60 nm has a footprint of $0.0036\ \mu\text{m}^2$, and $0.1448/0.0036\approx40$. The electrode must have about 40 times the area of the cell, so it has to extend vertically.

Consider a cylindrical pillar of radius $a=20$ nm and height $h$ as the inner electrode. Its side wall is covered by the 5.13 nm film, and the outer electrode begins at $b=a+t=25.13$ nm. The first estimate is to unroll the inner wall and set $2\pi a h$ equal to $A$:

$$h_\text{flat}=\frac{A}{2\pi a}=\frac{1.448\times10^{-13}\ \text{m}^2}{2\pi\times20\times10^{-9}\ \text{m}}\approx1.15\times10^{-6}\ \text{m}=1150\ \text{nm}.$$

This treats the film as flat, but its thickness is about a quarter of the pillar radius. The curvature therefore deserves a calculation. Ignore the end faces, so that the field is radial. Gauss's law on a cylinder of radius $r$ inside the film gives $D(r)\,2\pi rh=Q$, with $Q$ the charge on the pillar. The field is $D/(\varepsilon_0\kappa)$, and the voltage between pillar and outer electrode is

$$V=\int_a^b\frac{Q}{2\pi\varepsilon_0\kappa h\,r}\,dr=\frac{Q}{2\pi\varepsilon_0\kappa h}\ln\frac ba.$$

Thus

$$C=\frac{2\pi\varepsilon_0\kappa h}{\ln(b/a)}.$$

Now use this $C$ in the flat-area formula, written as $A=Ct/(\varepsilon_0\kappa)$. The factors $\varepsilon_0\kappa$ cancel:

$$A=\frac{2\pi h\,t}{\ln(b/a)},\qquad h=\frac{A\ln(b/a)}{2\pi t}.$$

With $\ln(b/a)=0.22826$,

$$h=\frac{(1.448\times10^{-13}\ \text{m}^2)(0.22826)}{2\pi\times5.128\times10^{-9}\ \text{m}}\approx1.03\times10^{-6}\ \text{m}=1030\ \text{nm}.$$

The flat estimate is 12% higher than this. A pillar built to the flat estimate would hold 11.2 fF instead of 10 fF. The radial problem, solved on a grid in the same way as the flat ones, confirms 10 fF for the height with curvature.

The reason for the difference is that the area crossed by the field grows from the inner to the outer wall. At the correct height the inner wall has $0.1289\ \mu\text{m}^2$ and the outer wall $0.1619\ \mu\text{m}^2$. The required $0.1448\ \mu\text{m}^2$ lies between them. It is the logarithmic mean of the two wall areas, because $2\pi ht$ is their difference and $b/a$ is their ratio.

For a thin film the flat result must return. Put $s=t/a$, so that $\ln(b/a)=\ln(1+s)=s-s^2/2+\dots$. Then

$$\frac{h}{h_\text{flat}}=\frac{\ln(1+s)}{s}=1-\frac s2+\dots,$$

which tends to 1 as $s\to0$. Here $s=0.256$, and the first correction alone would lower the height by 13%. The full logarithm lowers it by 11%, relative to the flat estimate.

So the film's $\kappa$, which dropped out of the flat problem, returns in the curved one. At fixed $t_\text{EOT}$ a larger $\kappa$ means a thicker film, and the film takes up room. In this example the coated pillar is about 50.3 nm across, which leaves some 9.7 nm between neighbouring films for the outer electrode. The bare pillar is about 26 times as high as it is wide.

### What the two neglected effects would do

**Fringing** raises the capacitance of a flat capacitor above the ideal value. For a single film, take any line of length $t$ running straight from one plate to the other. Whatever the field looks like, its component along the line satisfies $\int E_z\,dz=V$. The Cauchy–Schwarz inequality then gives

$$V^2=\left(\int_0^tE_z\,dz\right)^2\le t\int_0^tE_z^2\,dz.$$

So each line contributes at least $\tfrac12\varepsilon_0\kappa V^2/t$ to the field energy per area. Summing over the plate area, and noting that the other field components and the field outside can only add energy,

$$U\ge\frac12\,\frac{\varepsilon_0\kappa A}{t}\,V^2,\qquad C=\frac{2U}{V^2}\ge\frac{\varepsilon_0\kappa A}{t}.$$

With fringing included, the boxed area is therefore sufficient for 10 fF, and a somewhat smaller one may do. How much smaller depends on the shape of the edge and on the surrounding material, which the exercise does not specify.

**Electrode capacitance** acts in the opposite direction. In a real conductor the screening charge occupies a layer of finite depth, and part of the voltage can drop there. Describe this by a positive capacitance per area $c_\text{e}$ for both electrodes together, in series with the dielectric. The voltages add at equal charge:

$$\frac VQ=\frac1C=\frac1A\left(\frac{t_\text{EOT}}{\varepsilon_0\kappa_\text{ox}}+\frac1{c_\text{e}}\right),$$

and hence

$$A=C\left(\frac{t_\text{EOT}}{\varepsilon_0\kappa_\text{ox}}+\frac1{c_\text{e}}\right).$$

The required area grows. Ignoring the electrodes is justified when $c_\text{e}$ is much larger than the capacitance per area of the dielectric, $\varepsilon_0\kappa_\text{ox}/t_\text{EOT}=0.069$ F/m². If $c_\text{e}$ were ten times that value, the area would have to be 10% larger.

This correction applies when $t_\text{EOT}$ describes the dielectric alone. If the 0.5 nm had been obtained from the measured capacitance of the whole stack, the electrode contribution would already be inside it, and adding it again would be another double counting.

Finally, the calculation assumes a linear dielectric. If the permittivity changes with the field, $t_\text{EOT}$ depends on the voltage, and the ratio $Q/V$ is in general no longer equal to the small-signal capacitance $dQ/dV$. If the 10 fF stands for the stored charge per volt, the 0.5 nm used for a flat capacitor must then be derived from $Q/V$ at the operating voltage. On the pillar the field varies across the film, so a value obtained from a flat film is only approximate there.

## Values computed for the example and the checks

```
INPUTS
target capacitance             = 10.0 fF
equivalent oxide thickness     = 0.50 nm
SiO2 relative permittivity     = 3.9
vacuum permittivity            = 8.85419e-12 F/m
film relative permittivity     = 40.0
REQUIRED AREA
SiO2 permittivity eps0*k_ox    = 3.4531e-11 F/m
capacitance per area           = 0.06906 F/m^2
electrode area                 = 1.4480e-13 m^2
electrode area                 = 0.1448 um^2
side of equal flat square      = 380.5 nm
FILM
physical thickness, one film   = 5.128 nm
C from field, one film         = 10.000000 fF
SiO2 layer in layered film     = 0.10 nm
high-k layer in layered film   = 4.103 nm
C from field, layered film     = 10.000000 fF
MISTAKE: FILM PERMITTIVITY USED WITH EOT
mistaken area                  = 0.01412 um^2
right area / mistaken area     = 10.26
C from field, mistaken area    = 0.9750 fF
MEMORY CELL
cell side                      = 60.0 nm
cell footprint                 = 0.00360 um^2
electrode area / footprint     = 40.2
PILLAR
pillar radius                  = 20.0 nm
outer radius of film           = 25.13 nm
ln(b/a)                        = 0.22826
height with curvature          = 1026 nm
height from flat estimate      = 1152 nm
flat estimate / true height    = 1.123
inner wall area                = 0.1289 um^2
outer wall area                = 0.1619 um^2
C from field, true height      = 10.00000 fF
C from field, flat estimate    = 11.233 fF
```
